\section*{Multifractal symmetry when the mean density of states scales}

\textbf{Problem.} In the Wigner--Dyson classes the anomalous exponents of critical wave functions obey $\Delta_q=\Delta_{1-q}$. One assumption behind this form is that the mean local density of states does not scale with system size.
(a) Show where the assumption enters.
(b) Drop it and derive the correction.
(c) Evaluate the correction at the spin quantum Hall transition, class C, $d=2$.

\subsection*{Premises and conventions}

Let $\rho$ be the local density of states at the critical energy, broadened by the mean level spacing and measured in units of its bare value. The system has size $L$, and $\langle\rho^q\rangle\sim L^{-x_q}$. The noncompact symmetry of the sigma model, a Weyl reflection, is taken as given:
\begin{equation}
\langle\rho^q\rangle=\langle\rho^{q_*-q}\rangle
\quad\Longleftrightarrow\quad
P(\rho)=\rho^{-q_*-2}P(1/\rho),
\label{sym}
\end{equation}
with $q_*=1$ in the Wigner--Dyson classes, 2 in class CI and 3 in class C. Hence $x_q=x_{q_*-q}$. All $q$ below lie in an interval symmetric about $q_*/2$, containing 0 and $q_*$, in which these power laws hold.

Wave functions are normalised on a lattice, and $L^d|\psi|^2$ is taken to scale as the normalised density $r=\rho/m$, where $m=\langle\rho\rangle$. Thus
\begin{equation}
\langle r^q\rangle\sim L^{-\Delta_q},\qquad
L^d\langle|\psi|^{2q}\rangle\sim L^{-\tau_q},\qquad
\tau_q=d(q-1)+\Delta_q .
\label{def}
\end{equation}

\subsection*{(a) Where the assumption enters}

The symmetry concerns $\rho$, whereas $\Delta_q$ concerns $r$. Dividing by the mean gives
\begin{equation}
\Delta_q=x_q-q\,x_1 .
\label{delta}
\end{equation}
The reflection passes unchanged from $x_q$ to $\Delta_q$ if $x_1=0$. This is the assumption.

For $q_*=1$ it follows from the symmetry itself, since $x_1=x_0=0$. For $q_*=3$ the symmetry gives $x_3=x_0=0$ and $x_2=x_1$, and leaves $x_1$ free.

Keeping $x_1=0$ in class C would remove multifractality for $0\le q\le3$. Indeed, $\ln\langle\rho^q\rangle$ is convex in $q$, so $x_q$ is concave. A concave function that vanishes at 0, 1 and 3 vanishes on the whole interval.

\subsection*{(b) The correction}

Subtract from equation \eqref{delta} the same equation at $q_*-q$. The terms $x_q$ and $x_{q_*-q}$ cancel:
\begin{equation}
\boxed{\;\Delta_q=\Delta_{q_*-q}+(q_*-2q)\,x_1\;}
\label{corr}
\end{equation}
The first correction is linear in $x_1$, and under the stated premises no higher order follows.

For the distribution of $r$, insert $P_r(r)=m\,P(mr)$ into equation \eqref{sym}:
\begin{equation}
P_r(r)=(mr)^{-q_*-2}\,P_r\!\left(\frac{1}{m^2r}\right).
\end{equation}
The reflection point moves from $r=1$ to $r=1/m$.

For the singularity spectrum, assume $\tau_q$ differentiable and set $\alpha_q=\tau_q'$, $f(\alpha_q)=q\alpha_q-\tau_q$. Then $\alpha_q=d-x_1+x_q'$. The derivative $x_q'$ changes sign under the reflection, so
\begin{equation}
\alpha_{q_*-q}=2(d-x_1)-\alpha_q .
\label{alpha}
\end{equation}
Evaluating $f$ at both points gives
\begin{equation}
f\bigl(2(d-x_1)-\alpha\bigr)=f(\alpha)+q_*(d-x_1-\alpha).
\label{f}
\end{equation}
For $q_*=1$, $x_1=0$ this is $f(2d-\alpha)=f(\alpha)+d-\alpha$.

Since $|\psi|^2\le1$, $\tau_q$ cannot decrease with $q$, and $\alpha_q\ge0$. Equation \eqref{alpha} then confines $\alpha_q$ to $[0,\,2(d-x_1)]$ instead of $[0,2d]$.

\textbf{Check on a model.} Let $\ln\rho$ be Gaussian with variance $v=x_1\ln(L/a)$ and mean $-3v/2$, where $a$ is a microscopic length. This satisfies equation \eqref{sym} with $q_*=3$ and gives
\begin{equation}
x_q=\tfrac12x_1\,q(3-q),\qquad \Delta_q=\tfrac12x_1\,q(1-q),
\end{equation}
in agreement with equation \eqref{corr}. This $\Delta_q$ also obeys $\Delta_q=\Delta_{1-q}$, so in this model that relation does not distinguish $q_*=3$ from $q_*=1$.

\subsection*{(c) Size at the spin quantum Hall transition}

\textbf{Step 1: mean density.} Take the network model with independent, Haar-distributed SU(2) matrices on the links. By the theorem of Beamond, Cardy and Chalker its mean density is fixed by classical loops. A loop run twice contributes through $\langle\mathrm{tr}\,U^2\rangle=-1$. At zero quasienergy and broadening $\eta$,
\begin{equation}
m(\eta)=1-\sum_{N\ge1}p_N\,e^{-2N\eta},
\end{equation}
where $p_N$ is the probability that the loop through a given link has length $N$. At the transition the loops are critical percolation hulls, which close with probability one, so $\sum_Np_N=1$.

\textbf{Step 2: loop lengths.} The hull dimension is taken as $D=7/4$, the value for SLE with parameter 6, assuming percolation universality. A link lies on a hull of extent at least $R$ with probability $\sim R^{-(2-D)}$, and $N\sim R^D$. Taking a regular power-law tail,
\begin{equation}
p_N\sim N^{-1-s},\qquad s=\frac{2-D}{D}=\frac17 .
\end{equation}
With $u=2N\eta$, the sum at small $\eta$ becomes
\begin{equation}
m(\eta)\sim\eta^{s}\int_0^\infty\frac{1-e^{-u}}{u^{1+s}}\,du\sim\eta^s ,
\end{equation}
since the integral converges for $0<s<1$.

\textbf{Step 3: finite size.} The level spacing satisfies $\eta\,m(\eta)\,L^2\sim1$. Hence $\eta\sim L^{-2/(1+s)}=L^{-D}$ and $m\sim L^{-(2-D)}$, so that
\begin{equation}
x_1=2-D=\frac14 .
\end{equation}

\textbf{Step 4: correction.} With $q_*=3$, equation \eqref{corr} becomes
\begin{equation}
\boxed{\;\Delta_q=\Delta_{3-q}+\frac{3-2q}{4}\;}
\end{equation}
The correction is $3/4$ at $q=0$, $1/4$ at $q=1$ and zero at $q=3/2$. Since $\Delta_0=\Delta_1=0$,
\begin{equation}
\Delta_2=-\frac14,\qquad \Delta_3=-\frac34 .
\end{equation}
With $x_1=0$ both would vanish, so here the correction supplies the whole of these two exponents.

The spectrum obeys $f(7/2-\alpha)=f(\alpha)+3(7/4-\alpha)$. The upper bound on $\alpha$ falls from 4 to $7/2$, by one eighth.

\textbf{Step 5: moments.} Define $a$ by $m=(L/a)^{-x_1}$. Equation \eqref{sym} gives $\langle\rho^2\rangle=m$ and $\langle\rho^3\rangle=1$, hence $\langle r^2\rangle=1/m$ and $\langle r^3\rangle=1/m^3$. For an assumed size ratio $L/a=200$,
\begin{equation}
\langle r^2\rangle=(L/a)^{1/4}=3.76,\qquad
\langle r^3\rangle=(L/a)^{3/4}=53.2.
\end{equation}
With $x_1=0$, and therefore $m=1$, both moments would equal 1.